# Ranking slip systems in coherent cubic films by critical thickness

## A (001) film and one slip plane

Take a face-centred cubic film with surface normal $\mathbf n=[001]$, stretched equally in all in-plane directions to match a thick substrate. Consider slip on $(111)$ with Burgers vector $\mathbf b$ along $[10\bar1]$. Hats denote unit vectors; $\mathbf n$ and the slip-plane normal $\mathbf p$ are unit vectors throughout.

The slip plane meets the interface along $\mathbf n\times\mathbf p\propto[\bar110]$. A dislocation gliding on $(111)$ can leave a line there. In the interface, the direction perpendicular to this line is $\mathbf m=[110]/\sqrt2$. The part of $\mathbf b$ along $\mathbf m$ changes the film's width across the line, and
$$
\hat{\mathbf b}\cdot\mathbf m=\frac{(1,0,-1)\cdot(1,1,0)}{2}=\frac12 .
$$
Half the Burgers length relieves misfit. The Schmid factor, the resolved shear divided by the film stress, is
$$
S=|\mathbf p\cdot\mathbf n|\,|\hat{\mathbf b}\cdot\mathbf n|=\frac1{\sqrt3}\frac1{\sqrt2}=0.408 .
$$
These numbers answer different questions: $S$ measures the force per area of slip plane, whereas the relieving component measures the work gained per length of interface line. If $\mathbf b$ lay along $[1\bar10]$ instead, parallel to the line, both would vanish.

## Enumerating the distinct systems

The 48 cubic symmetry operations are the signed permutations of three coordinates. Applying them to one pair $(\mathbf p,\mathbf b)$ generates its family; the signs of $\mathbf p$ and $\mathbf b$ are discarded, since a perfect dislocation may take whichever sense relieves the film. For $\{111\}\langle110\rangle$ this gives four planes with three directions each, 12 systems.

The film keeps those operations $R$ for which $R\mathbf n=\mathbf n$. Systems connected by them have equal stress, line energy and critical thickness, and form one class. Operations with $R\mathbf n=-\mathbf n$ add nothing: $-R$ is also a cubic operation, fixes $\mathbf n$, and acts identically on unsigned systems.

The number of classes is the average, over the retained operations, of the number of systems each leaves unchanged. For a $(113)$ film the retained operations are the identity and the exchange of the first two coordinates. The identity leaves 12 systems unchanged; the exchange leaves two, $(111)[1\bar10]$ and $(11\bar1)[1\bar10]$. Hence there are $(12+2)/2=7$ classes. Grouping by equal critical thickness would be unsafe, as the results below show.

## Stress and geometry for any orientation

Let $\varepsilon=(a_{\rm substrate}-a_{\rm film})/a_{\rm film}$, positive in tension, and let the film be isotropic with shear modulus $\mu$ and Poisson ratio $\nu$. With $\lambda=2\mu\nu/(1-2\nu)$ and normal strain $e_n$, the free surface requires
$$
\lambda(2\varepsilon+e_n)+2\mu e_n=0
\quad\Rightarrow\quad e_n=-\frac{2\nu\varepsilon}{1-\nu}.
$$
The in-plane stress is $\lambda(2\varepsilon+e_n)+2\mu\varepsilon$. By the first equation its first term equals $-2\mu e_n$, so
$$
\sigma=2\mu(\varepsilon-e_n)=\frac{2\mu(1+\nu)}{1-\nu}\,\varepsilon .
$$
The stress tensor is $\sigma(I-\mathbf n\mathbf n^T)$. Since $\mathbf p\cdot\mathbf b=0$, the resolved shear is
$$
\mathbf p\cdot\sigma(I-\mathbf n\mathbf n^T)\hat{\mathbf b}
=-\sigma(\mathbf p\cdot\mathbf n)(\hat{\mathbf b}\cdot\mathbf n),
$$
with magnitude $\tau=\sigma S$.

Let $\phi$ be the angle between slip plane and interface, with the sign of $\mathbf p$ chosen so that $\cos\phi=\mathbf p\cdot\mathbf n\ge0$. Define
$$
\boldsymbol\xi=\frac{\mathbf n\times\mathbf p}{\sin\phi},\qquad
\mathbf m=\boldsymbol\xi\times\mathbf n,\qquad
\mathbf p=\cos\phi\,\mathbf n+\sin\phi\,\mathbf m .
$$
The last relation follows from $(\mathbf n\times\mathbf p)\times\mathbf n=\mathbf p-\mathbf n(\mathbf n\cdot\mathbf p)$. Taking its product with $\mathbf b$ gives $0=\cos\phi\,(\mathbf b\cdot\mathbf n)+\sin\phi\,(\mathbf b\cdot\mathbf m)$, hence
$$
b_m\equiv|\mathbf b\cdot\mathbf m|=\frac{bS}{\sin\phi}.
$$
For small $\phi$ this is a ratio of two small numbers. It is safer to form $\mathbf n\times\mathbf p$ from integer indices, where the subtraction has no rounding error, then normalize and compute $\mathbf b\cdot\mathbf m$. A zero cross product identifies a parallel plane, which has no interface line and no drive.

## Work gained by one dislocation

A threading arm crosses the film of thickness $h$ on its slip plane. When it advances by unit length it sweeps an area $h/\sin\phi$. For any film stress tensor $\Sigma$ with $\Sigma\mathbf n=0$, the work per unit advance is
$$
F=\frac{h}{\sin\phi}\,\mathbf b\cdot\Sigma\mathbf p
=h\,\mathbf b\cdot\Sigma\mathbf m
=h\left[(\mathbf b\cdot\mathbf m)\Sigma_{mm}+(\mathbf b\cdot\boldsymbol\xi)\Sigma_{\xi m}\right],
$$
with the sense of $\mathbf b$ chosen to make it positive. Equal biaxial stress has $\Sigma_{\xi m}=0$, leaving $F=h\sigma b_m$.

The film energy gives the same result. A density $\varrho$ of parallel lines reduces the in-plane strain by $\varrho$ times the symmetric part of $\mathbf b_\parallel\mathbf m^T$, where $\mathbf b_\parallel$ is the in-plane part of $\mathbf b$. The derivative of energy density with respect to strain is $\Sigma$; relaxation of the normal strains does no work because $\Sigma\mathbf n=0$. The initial energy release per added line is therefore $h\,\mathbf b_\parallel\cdot\Sigma\mathbf m=h\,\mathbf b\cdot\Sigma\mathbf m$. A test by central differences in $\varrho$, for all 12 systems in $(011)$, $(113)$ and $(123)$ films with isotropic and cubic constants, agreed within $10^{-8}$ GPa nm per unit thickness.

## Line energy near the surface

Place a straight dislocation along $z$. Its screw part $b_\xi=|\mathbf b\cdot\boldsymbol\xi|$ has displacement $u_z=b_\xi\theta/2\pi$, hence shear stress $\mu b_\xi/(2\pi r)$.

For the edge part $b_e$ along $x$, use the stress function $\chi=-Dy\ln r$, for which $P=\nabla^2\chi=-2Dy/r^2$. Plane-strain elasticity gives
$$
2\mu\,\partial_xu_x=(1-\nu)P-\partial_x^2\chi .
$$
Integrating over $x$,
$$
2\mu u_x=-\partial_x\chi+2(1-\nu)D\theta .
$$
Similarly $2\mu u_y=-\partial_y\chi-2(1-\nu)D\ln r$. These satisfy the shear relation because $\partial_y\theta=\partial_x\ln r$. One circuit changes $u_x$ by $b_e$, so $2\mu b_e=4\pi(1-\nu)D$ and
$$
D=\frac{\mu b_e}{2\pi(1-\nu)}.
$$
On the plane $y=0$ the shear stress is $D/x$.

The energy between two radii is half the stress times the displacement jump, integrated along a cut. The two bounding circles contribute equal and opposite amounts: stress times circumference is independent of radius, and the $\ln r$ part of the displacement multiplies zero net force. The energy per length is thus $K\ln(R/r_0)$, where
$$
K=\frac{\mu}{4\pi}\left[\frac{b_e^2}{1-\nu}+b_\xi^2\right]
=\frac{\mu(b^2-\nu b_\xi^2)}{4\pi(1-\nu)} .
$$

Now put the line at depth $h$ below a free surface, with equal elastic constants in film and substrate. Elasticity has no length of its own, so the energy $W$ depends only on $h/r_0$. Near a small core the field is the bulk one, so $r_0\,\partial W/\partial r_0=-K$. It follows that $h\,\partial W/\partial h=K$, and
$$
W=K\ln\frac{\alpha h}{b}.
$$
The number $\alpha$ contains the core energy and the constant left by integration. The attraction to the surface is $K/h$. This was tested for edge dislocations at depths 3 and 12 nm, with three Burgers directions, by cancelling the surface tractions of the bulk field; the force agreed within a relative $10^{-6}$.

One $\alpha$ is used for all systems, with $\alpha=e$. This is an approximation, because the constant can depend on line character and inclination.

## Solving for the critical thickness

The single-dislocation balance $h\sigma b_m=W$ becomes
$$
h=L\ln\frac{\alpha h}{b},\qquad L=\frac{K}{\sigma b_m}.
$$
With $x=\alpha h/b$ and $A=\alpha L/b$ it reads $x/\ln x=A$. For $x>1$ the left side has its minimum $e$ at $x=e$. If $A>e$ there are two roots. Between them the line costs more than the film releases; above the larger root the film wins, so the larger root is $h_c$. If $A<e$ the balance has no root and gives no critical thickness.

Setting $w=-h/L$ gives $we^w=-b/(\alpha L)$. The larger root has $h\ge L$, hence $w\le-1$, which selects the lower real branch of the Lambert function:
$$
h_c=-L\,W_{-1}\!\left(-\frac{b}{\alpha L}\right).
$$

Differentiating the balance gives $dh(1-L/h)=\ln x\,dL+L\,d\alpha/\alpha$. Since $h=L\ln x$,
$$
\frac{dh_c}{h_c}=\frac{\ln x}{\ln x-1}\frac{dL}{L}
+\frac1{\ln x-1}\frac{d\alpha}{\alpha}.
$$
Both coefficients are positive for $x>e$ and diverge as the roots merge. Thus $h_c$ rises with $L$, and within one family the order is that of
$$
q=\frac{1-\nu(b_\xi/b)^2}{b_m/b},
$$
smallest first. Misfit and a common cutoff do not enter $q$, so they cannot change the order while the roots exist.

## A nickel film on (113)

The example uses model inputs chosen to represent Ni, not measured data: $a=0.352$ nm and $C_{11},C_{12},C_{44}=247,147,125$ GPa. Their Hill averages, means of the uniform-strain and uniform-stress polycrystal moduli, are $\mu=86.6$ GPa and $\nu=0.293$. The misfit is 0.50 % in tension, so $\sigma=316.7\times0.005=1.583$ GPa, and $b=a/\sqrt2=0.2489$ nm.

For $(111)[10\bar1]$, $\mathbf p\cdot\mathbf n=5/\sqrt{33}=0.870$ and $|\hat{\mathbf b}\cdot\mathbf n|=2/\sqrt{22}=0.426$. Hence $S=0.371$, $\sin\phi=0.492$ and $b_m/b=0.754$. The screw fraction is $b_\xi/b=0.500$, so
$$
K=\frac{86.6(0.2489)^2(1-0.293/4)}{4\pi(0.707)}
=0.560\ \text{GPa nm}^2,
$$
or 3.49 eV/nm. Then $L=0.560/(1.583\times0.754\times0.2489)=1.88$ nm.

The iteration $h\leftarrow L\ln(\alpha h/b)$ started at 10 nm gives 8.84, 8.61 and 8.56 nm, approaching 8.54 nm. Its error shrinks by about $L/h_c=0.22$ per step.

The driven classes are listed below, with $h_c$ in nm. "Cubic" uses cubic elasticity for both stress and line energy.

| Plane | $\mathbf b$ | $S$ | $b_m/b$ | Isotropic | Cubic |
|---|---|---|---|---|---|
| $(111)$ | $[10\bar1]$ | 0.371 | 0.754 | 8.5 | 8.9 |
| $(1\bar11)$ | $[011]$ | 0.445 | 0.522 | 14.9 | 19.6 |
| $(1\bar11)$ | $[10\bar1]$ | 0.223 | 0.261 | 25.8 | 40.9 |
| $(1\bar11)$ | $[110]$ | 0.223 | 0.261 | 25.8 | 25.7 |
| $(11\bar1)$ | $[101]$ | 0.148 | 0.151 | 61.3 | 63.8 |

The largest Schmid factor belongs to the second row, but its plane is steeper and its line is pure edge. It has $q=1/0.522=1.9$, against $0.927/0.754=1.2$ for the first row. Choosing by Schmid factor would overestimate the film's critical thickness by a factor of about 1.75 in the isotropic model and 2.2 with cubic elasticity.

## Errors of the model

For the best $(113)$ system $\ln x=h_c/L=4.54$. A relative error in $L$ is therefore multiplied by 1.28, and one in $\alpha$ by 0.28, to first order.

**Core cutoff.** Taking $\alpha=1$ or 4 gives 6.0 or 9.5 nm. For the second-ranked system $L=2.93$ nm, and even $\alpha=1$ gives about 11 nm. The first place therefore survives independent choices of $\alpha$ between 1 and 4. The cutoff must also absorb the splitting of a perfect dislocation into two partials. Balancing their isotropic repulsion against a fault energy of 0.12 J/m², without film stress or surface effects, puts them about 1.7 nm apart for the best system. With the core radius kept, the energy saved is equivalent to lowering $\alpha$ from $e$ to about 1.4, which gives $h_c$ near 6.8 nm.

**Surface step.** A new step of height 0.106 nm at a rough surface energy of 2.0 J/m² adds a constant $E$ to $W$, equivalent to replacing $\alpha$ by $\alpha e^{E/K}$. The result is 9.4 nm. This counts only the step height as new surface; counting the whole exposed slip facet, 0.216 nm wide, gives 10.4 nm.

**Friction and temperature.** A friction stress $\tau_f=0.010$ GPa multiplies the drive by $1-\tau_f/(\sigma S)$ and gives 8.7 nm. An expansion difference of $7\times10^{-7}$ K⁻¹ over 300 K changes the misfit by 0.021 percentage points, giving 8.1 or 9.0 nm according to sign.

**Partial dislocations.** A lone leading partial leaves a stacking fault across the film. With a fault energy of 0.12 J/m², its largest drive is 0.81 of the fault cost, even when both slip senses are admitted. Both terms grow as $h$, so thickening does not make it favourable here. The margin is modest and the fault energy is rough.

**Cubic anisotropy.** Let the displacement gradient be $\varepsilon(I-\mathbf n\mathbf n^T)+\mathbf d\mathbf n^T$, and solve $\Sigma\mathbf n=0$ for $\mathbf d$. The line factor comes from a standard result of anisotropic elasticity, quoted here without derivation to size the error:
$$
K=\frac1{8\pi^2}\,\mathbf b\cdot\!\int_0^{2\pi}\!\left[(uu)-(uv)(vv)^{-1}(vu)\right]d\omega\;\mathbf b .
$$
Here $\mathbf u,\mathbf v$ are perpendicular unit vectors rotating about the line, and $(uv)_{jk}=u_iC_{ijkl}v_l$.

Anisotropy separates the two equal isotropic entries in the table. Reflection perpendicular to $[011]$ exchanges their Burgers vectors and preserves their line, so their $K$ values agree. It does not preserve the film normal. Relative to $b_m\Sigma_{mm}$, the term $b_\xi\Sigma_{\xi m}$ has opposite signs for the two, and their drives differ.

## Other orientations and special limits

At the same misfit and cutoff, the smallest isotropic and cubic thicknesses are 14.3 and 22.6 nm for $(001)$, 9.3 and 10.2 nm for $(011)$, 28.2 and 21.9 nm for $(111)$, and 7.2 and 6.9 nm for $(123)$. In each film the same class comes first in both models. Comparison between films is less secure: $(001)$ and $(111)$ change order for these inputs, but their cubic values differ by only 3 %, too little to rank them with rough elastic constants.

The $(001)$ shift can be traced. Zero normal stress there gives the biaxial modulus $C_{11}+C_{12}-2C_{12}^2/C_{11}=219$ GPa, instead of 316.7 GPa. Inserting this alone in the isotropic formula raises 14.3 to about 22.6 nm, so the softer film stress accounts for nearly all of the change.

**Upright planes.** If $\mathbf p\perp\mathbf n$, then $\mathbf m=\pm\mathbf p$ and $b_m=0$. The isotropic model gives no relief. In a cubic $(011)$ film, however, $(11\bar1)[101]$ has $h_c=43.6$ nm: the in-plane principal stresses differ, and $\Sigma_{\xi m}$ acts on the screw part.

**A family without drive.** For $\{110\}\langle110\rangle$ slip in a $(111)$ film, either the plane is upright or $\mathbf b$ lies in the interface, along the line. Both give $b_m=0$. The threefold axis keeps the in-plane stress equal biaxial even with cubic elasticity, so $\Sigma_{\xi m}=0$ too. This family alone sets no critical thickness; another family or fracture could still end coherency.

**A slight tilt from (111).** At exact $(111)$ the parallel plane is undriven. Tilt the film by $\phi$ about $[1\bar10]$. For $\mathbf b$ along $[10\bar1]$,
$$
\frac{b_m}{b}=\cos30^\circ\cos\phi,\qquad
S=\cos30^\circ\cos\phi\sin\phi .
$$
As $\phi\to0$ the relieving component stays finite while the shear vanishes. For $(20\,20\,21)$, tilted by 1.33°, the isotropic thickness is 7.1 nm, but the resolved shear is only 0.0318 GPa. Friction of 0.010 GPa raises the thickness to 11.6 nm. Setting $\sigma S=\tau_f$ gives a blocking tilt of 0.42° with the isotropic film stress, and 0.34° with the cubic one. The slip strip is also wide: at 1.33°, $h\cot\phi$ is about 310 nm without friction and 500 nm with it, so the film must be uniform over that distance. These thicknesses and widths are isotropic values; with cubic elasticity the thickness is 5.4 nm without friction and about 8 nm with it, and the strip is about 230 and 340 nm wide.

## Use for real films

A misfit near 0.5 % is in the regime of Ni on a relaxed, Ni-rich Ni–Cu buffer with roughly one-fifth copper. The inputs are ordinary for Ni, though rough. Real films break the isotropic assumption, which moves the $(001)$ result by 57 % of its isotropic value but the $(113)$ result by about 5 %. They also need dislocation sources and unobstructed glide; a shortage of either can keep a film coherent beyond $h_c$, by an amount this balance cannot supply. Unequal elastic constants of film and buffer are not sized here. At large misfit the continuum description itself fails: with $\alpha=e$ the best $(113)$ root disappears at 3.78 %, where $h_c=b$, less than one lattice parameter. This limiting misfit is proportional to $\alpha$; for $\alpha=1$ it is 1.39 %, where $h_c=eb=0.68$ nm, about two lattice parameters. The numerical output lists every class of the $(113)$ film and the best system of each other film.

## Calculated quantities

```
INPUTS (rough typical values for Ni)
lattice parameter 0.352 nm; misfit 0.50 %
C11, C12, C44 = 247, 147, 125 GPa
cutoff alpha 2.718; friction stress 0.010 GPa
surface, fault energy 2.0, 0.12 J/m^2
expansion difference 7.0e-07 1/K
temperature change 300 K
DERIVED
Burgers length 0.2489 nm
Hill shear modulus 86.6 GPa; Poisson ratio 0.293
biaxial modulus 316.7 GPa; stress 1.583 GPa
slip systems in family: 12
FILM (113): plane | b | line | count | S | bm/b | h iso | h cubic (nm)
1 1 1 | 1 0 -1 | 1 -1 0 | 2 | 0.371 | 0.754 | 8.5 | 8.9
1 -1 1 | 0 1 1 | 2 1 -1 | 2 | 0.445 | 0.522 | 14.9 | 19.6
1 -1 1 | 1 0 -1 | 2 1 -1 | 2 | 0.223 | 0.261 | 25.8 | 40.9
1 -1 1 | 1 1 0 | 2 1 -1 | 2 | 0.223 | 0.261 | 25.8 | 25.7
1 1 -1 | 1 0 1 | 1 -1 0 | 2 | 0.148 | 0.151 | 61.3 | 63.8
1 1 1 | 1 -1 0 | 1 -1 0 | 1 | 0.000 | 0.000 | none | none
1 1 -1 | 1 -1 0 | 1 -1 0 | 1 | 0.000 | 0.000 | none | none
BEST (113) SYSTEM
screw fraction 0.500; K 3.49 eV/nm
length L 1.883 nm; resolved shear 0.588 GPa
largest misfit with a root 3.78 %
BEST BY FILM: n | classes | plane | b | S | bm/b | h iso | h cubic (nm)
0 0 1 | 2 | 1 1 1 | 1 0 -1 | 0.408 | 0.500 | 14.3 | 22.6
0 1 1 | 4 | 1 1 1 | 1 0 -1 | 0.408 | 0.707 | 9.3 | 10.2
1 1 1 | 3 | 1 1 -1 | 1 0 1 | 0.272 | 0.289 | 28.2 | 21.9
1 1 3 | 7 | 1 1 1 | 1 0 -1 | 0.371 | 0.754 | 8.5 | 8.9
1 2 3 | 12 | 1 1 1 | 1 0 -1 | 0.350 | 0.926 | 7.2 | 6.9
20 20 21 | 7 | 1 1 1 | 1 0 -1 | 0.020 | 0.866 | 7.1 | 5.4
SPECIAL LIMITS
(011) film, upright plane 1 1 -1, b 1 0 1:
  h iso none, h cubic 43.6 nm
{110}<110> slip: largest S (001) 0.500, (111) 0.000
tilted film: 1.33 deg from (111)
  shear 0.0318 GPa; h with friction 11.6 nm
  friction blocks this slip below tilt 0.42 deg
NEGLECTED EFFECTS, best (113) system
h for alpha 1 and 4: 6.0, 9.5 nm
step height 0.106 nm; h with step energy 9.4 nm
h with lattice friction 8.73 nm (without 8.54)
thermal strain 0.021 %; h if added, subtracted: 8.10, 9.02 nm
lone partial: largest drive / fault cost 0.81
```
